**Zeros of the total relativistic exchange energy and potential of the electron gas**

For the unpolarized Dirac electron gas to first order in $\alpha$, with Coulomb and retarded transverse-photon exchange, $\varepsilon_x=-(3k_F/4\pi)\Phi$ and $v_x=-(k_F/\pi)S$, where $\Phi=1-\tfrac32[(\beta\eta-s)/\beta^2]^2$ and $S=-\tfrac12+3s/(2\beta\eta)$. Here $\beta=k_F/c$, $k_F=(3\pi^2n)^{1/3}$, $\eta=\sqrt{1+\beta^2}$ and $s=\operatorname{arsinh}\beta$, in Hartree atomic units. The program asserts current conservation and the spin-summed kernel for spinors obtained by diagonalizing the Dirac Hamiltonian, and it asserts that $\Phi$, $S$, their small-$\beta$ coefficients and both zeros agree with a direct quadrature of the exchange integral. It also asserts the intermediate integrals by quadrature, the relation of $S$ to $\Phi$ through a symbolic derivative, agreement with LDA_X_REL of libxc, and that the 1s function solves the radial Dirac–Coulomb equations and is normalized. The output shows Newton iterations leading to $\beta_v=1.946$ and $\beta_E=2.533$, that is $n_v=6.405\times10^5$ and $n_E=1.413\times10^6$ bohr$^{-3}$, with Coulomb and transverse parts $\pm0.849$ at $\beta_E$. For two non-interacting 1s electrons at a point nucleus with $Z=79$, these densities are reached at 65 fm and 12 fm, enclosing $6.0\times10^{-3}$ and $7\times10^{-5}$ electrons.

## Numerical verification

```python
# Total (Coulomb + retarded transverse photon) exchange of the unpolarized
# relativistic electron gas, first order in alpha, Hartree atomic units.
# beta = kF/c, kF = (3 pi^2 n)^(1/3), eta = sqrt(1+beta^2), s = asinh(beta).
# Claim: eps_x = -(3 kF/4pi) Phi, Phi = 1 - 1.5*((beta*eta - s)/beta^2)^2,
#        v_x = d(n eps_x)/dn = -(kF/pi) S, S = -1/2 + 3 s/(2 beta eta),
# each with one positive zero (beta_E, beta_v); n = (c beta)^3/(3 pi^2).
# Definition (m=c=1): e_x = -(1/2) 4 pi alpha int d3p d3q/(2pi)^6 (K_L+K_T),
# K_L = sum |u_p^+ u_q|^2/k^2, K_T from second-order photon emission p<->q,
# k = p - q, Delta = E_p - E_q, spinors u from diagonalizing the Dirac matrix.
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as Gam, gammainc
from pyscf.dft import libxc

c = 1/sc.fine_structure
bohr = sc.physical_constants['Bohr radius'][0]
R = lambda b: (b*np.sqrt(1+b*b) - np.arcsinh(b))/b**2
Phi = lambda b: 1 - 1.5*R(b)**2
S = lambda b: -0.5 + 1.5*np.arcsinh(b)/(b*np.sqrt(1+b*b))

sig = [np.array(m, complex) for m in ([[0,1],[1,0]], [[0,-1j],[1j,0]], [[1,0],[0,-1]])]
al = [np.kron(sig[0], m) for m in sig]
bet = np.kron(sig[2], np.eye(2))
def spinors(px, py, pz):
    f = lambda x: np.asarray(x, float)[..., None, None]
    return np.linalg.eigh(f(px)*al[0] + f(py)*al[1] + f(pz)*al[2] + bet)[1][..., :, 2:]
sq = lambda A: np.sum(abs(A)**2, axis=(-2, -1))

# current conservation and the spin-summed kernel at random momenta
rng = np.random.default_rng(1)
for _ in range(20):
    p, q = 2*rng.normal(size=3), 2*rng.normal(size=3)
    Ep, Eq = np.sqrt(1+p@p), np.sqrt(1+q@q)
    ud, uq = spinors(*p).conj().T, spinors(*q)
    rho, j = ud@uq, [ud@a@uq for a in al]
    k, D = p-q, Ep-Eq
    jL = sum(k[i]*j[i] for i in range(3))
    assert np.allclose(jL, D*rho, atol=1e-12) and abs(D) < np.sqrt(k@k)
    j2, pq4 = sum(sq(x) for x in j), Ep*Eq - p@q
    assert abs(sq(rho) - j2 - (4-2*pq4)/(Ep*Eq)) < 1e-12
    Kcoul = sq(rho)/(k@k) - (j2 - sq(jL)/(k@k))/(k@k - D*D)
    assert abs(Kcoul - (-1 + 1/(pq4-1))/(Ep*Eq)) < 1e-10

def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x+1)/2, w/2
nd, wt = gauss01(40)
def shell(p):
    # p^2 int_0^p q^2 dq int dcos (K_L, K_T); q = p(1-w^3), k^2-Delta^2 = Q2 exp(2u)
    w = nd[:, None]; d = p*w**3; q = p-d; dq = 3*p*w**2*wt[:, None]
    Ep, Eq = np.sqrt(1+p*p), np.sqrt(1+q*q)
    D = d*(p+q)/(Ep+Eq); Q2 = d*d*(1-((p+q)/(Ep+Eq))**2)
    U = 0.5*np.log1p(4*p*q/Q2); u = U*nd[None, :]
    x = np.clip(Q2*np.expm1(2*u)/(2*p*q), 0, 2)      # 1 - cos
    dcos = Q2*np.exp(2*u)/(p*q)*U*wt[None, :]
    qx = q*np.sqrt(x*(2-x)); kx, kz = -qx, d+q*x; k = np.hypot(kx, kz)
    ud, uq = spinors(0, 0, p).conj().T, spinors(qx, 0*qx, q*(1-x))
    j = [(ud@a)@uq for a in al]
    pol2 = (kz/k)[..., None, None]*j[0] - (kx/k)[..., None, None]*j[2]
    KL = sq(ud@uq)/k**2
    KT = (sq(j[1]) + sq(pol2))/k*0.5*(1/(D-k) + 1/(-D-k))
    m = p*p*q*q*dq*dcos
    return np.array([np.sum(m*KL), np.sum(m*KT)])
xp, wp = gauss01(20)
# e_x = -(alpha/2pi^3) int_0^beta shell dp, nonrelativistic -alpha beta^4/(4pi^3)
Phi_def = lambda b: sum(b*w*shell(b*x) for x, w in zip(xp, wp))/(b**4/2)
S_def = lambda b: shell(b).sum()/(2*b**3)
for b in (0.2, 1.0, 2.0, 4.0):
    PL, PT = Phi_def(b)
    assert abs(PL+PT-Phi(b)) < 1e-6 and abs(S_def(b)-S(b)) < 1e-6
    assert PL > 0 and PT < 0
assert abs((1-Phi_def(0.05).sum())/0.05**2 - 2/3) < 5e-3   # next order is O(beta^2)
assert abs((1-S_def(0.05))/0.05**2 - 1) < 5e-3
assert abs(Phi(1e6)+0.5) < 1e-9 and abs(S(1e6)+0.5) < 1e-9

# intermediate integrals and derivatives
for s in (0.5, 1.5, 2.5):
    b = np.sinh(s)
    L = lambda t: np.log(np.sinh((s+t)/2)/np.sinh((s-t)/2))
    assert abs(quad(lambda t: np.sinh(t)*L(t), 0, s, limit=200)[0] - s*b) < 1e-6
    assert abs(quad(lambda t: t*t/np.sqrt(1+t*t), 0, b)[0] - b*b*R(b)/2) < 1e-9
    assert abs(2*quad(lambda t: b*t*t/np.sqrt(1+b*b*t*t), 0, 1)[0] - R(b)) < 1e-10
    assert abs(quad(lambda t: 2*t*np.sinh(t)**2, 0, s)[0] - b**4*(1-R(b)**2)/2) < 1e-8
    t = 0.4*s
    ang = quad(lambda z: 1/(np.cosh(s)*np.cosh(t)-1-b*np.sinh(t)*z), -1, 1)[0]
    assert abs(ang - 2*L(t)/(b*np.sinh(t))) < 1e-8
B = sp.symbols('B', positive=True)
dE = sp.diff(B**4 - sp.Rational(3, 2)*(B*sp.sqrt(1+B**2)-sp.asinh(B))**2, B)/(4*B**3)
for b in (0.3, 1.7, 6.0):
    assert abs(float(dE.subs(B, b)) - S(b)) < 1e-11
grid = np.logspace(-2, 3, 2000)
assert np.all(np.diff(R(grid)) > 0) and np.all(np.diff(S(grid)) < 0)
exc, vxc = libxc.eval_xc('LDA_X_REL', (c*grid[::200])**3/(3*np.pi**2), spin=0, deriv=1)[:2]
kf = c*grid[::200]
assert np.allclose(exc/(-3*kf/(4*np.pi)), Phi(grid[::200]), atol=1e-6)
assert np.allclose(np.ravel(vxc[0])/(-kf/np.pi), S(grid[::200]), atol=1e-6)

print(f"c = {c:.6f} a.u.; bohr = {bohr*1e10:.6f} Angstrom; sqrt(2/3) = {np.sqrt(2/3):.6f}")
for b in (1.0, 1.9, 2.0, 2.5, 2.6):
    print(f"beta={b:.1f}: eta={np.sqrt(1+b*b):.5f} s={np.arcsinh(b):.5f} "
          f"R={R(b):.5f} Phi={Phi(b):.5f} S={S(b):.5f}")
a = np.sqrt(2/3)
def newton(name, f, df):
    y = 3.0
    for i in range(8):
        if i < 5:
            print(f"{name} Newton {i}: y={y:.6f} f={f(y):.6f} df={df(y):.6f}")
        y -= f(y)/df(y)
    print(f"{name} root: y={y:.6f} s=y/2={y/2:.6f}")
    return np.sinh(y/2)
bv = newton("pot", lambda y: np.sinh(y)-3*y, lambda y: np.cosh(y)-3)
bE = newton("ene", lambda y: np.sinh(y)-y-a*(np.cosh(y)-1), lambda y: np.cosh(y)-1-a*np.sinh(y))
bv_def = brentq(S_def, 1.8, 2.1, xtol=1e-9)
bE_def = brentq(lambda b: Phi_def(b).sum(), 2.45, 2.6, xtol=1e-8)
assert abs(bv-bv_def) < 1e-5 and abs(bE-bE_def) < 1e-5 and bv < bE
ev = [b**4*Phi_def(b).sum() for b in (bv-0.05, bv, bv+0.05)]
assert ev[1] > ev[0] and ev[1] > ev[2]      # energy per volume is minimal at beta_v
print(f"zeros from spinor quadrature: beta_v={bv_def:.6f} beta_E={bE_def:.6f}")
dens = {}
for name, b in (("v", bv), ("E", bE)):
    kF = c*b; n = kF**3/(3*np.pi**2); dens[name] = n
    rs = (3/(4*np.pi*n))**(1/3)
    assert abs(rs*kF - (9*np.pi/4)**(1/3)) < 1e-12
    print(f"beta_{name} = {b:.6f}, eta = {np.sqrt(1+b*b):.6f}, kF = {kF:.4f} 1/bohr")
    print(f"  n_{name} = {n:.5e} bohr^-3 = {n/(bohr*1e10)**3:.4e} Angstrom^-3")
    print(f"  rs = {rs:.5e} bohr, Fermi kinetic energy = {c*c*(np.sqrt(1+b*b)-1):.1f} Ha")
    print(f"  Phi = {Phi(b):.5f}, S = {S(b):.5f}")
    print(f"  nonrel eps_x = {-3*kF/(4*np.pi):.3f} Ha, nonrel v_x = {-kF/np.pi:.3f} Ha")
    print(f"  rel eps_x = {-3*kF/(4*np.pi)*Phi(b):.3f} Ha, rel v_x = {-kF/np.pi*S(b):.3f} Ha")
print(f"n_E/n_v = {dens['E']/dens['v']:.4f}")
PL, PT = Phi_def(bE)
print(f"at beta_E: Phi_L = {PL:.5f}, Phi_T = {PT:.5f}")

# two non-interacting Dirac-Coulomb 1s electrons, point nucleus, Z = 79
Z = 79; g = np.sqrt(1-(Z/c)**2); eps = c*c*(g-1); f = -Z/(c*(1+g))
G = lambda r: r**g*mp.exp(-Z*r)
for r in (1e-4, 1e-2, 5e-2):
    r = mp.mpf(r); dG = mp.diff(G, r); scale = abs(G(r)/r)
    assert abs(dG - G(r)/r - (eps+2*c*c+Z/r)*f*G(r)/c) < 1e-9*scale
    assert abs(f*dG + f*G(r)/r + (eps+Z/r)*G(r)/c) < 1e-9*scale
nK = lambda r: (2*Z)**3*(2*Z*r)**(2*g-2)*np.exp(-2*Z*r)/(2*np.pi*Gam(2*g+1))
assert abs(quad(lambda r: 4*np.pi*r*r*nK(r), 0, 0.5, points=[0.01, 0.05])[0] - 2) < 1e-7
print(f"Z = {Z}, Z/c = {Z/c:.5f}, gamma = {g:.5f}, Gamma(2gamma+1) = {Gam(2*g+1):.5f}")
print(f"prefactor (2Z)^3/(2pi Gamma) = {(2*Z)**3/(2*np.pi*Gam(2*g+1)):.4e} bohr^-3")
n0 = 2*Z**3/np.pi
assert n0 < dens['v']
print(f"Schroedinger n(0) = {n0:.4e} bohr^-3, beta = {(3*np.pi**2*n0)**(1/3)/c:.4f}")
b1 = (3*np.pi**2*nK(1/Z))**(1/3)/c
print(f"r=1/Z={1/Z:.5f} bohr: n={nK(1/Z):.4e} bohr^-3, beta={b1:.4f}, "
      f"Phi={Phi(b1):.4f}, S={S(b1):.4f}")
for name in ("v", "E"):
    r = brentq(lambda r: nK(r)-dens[name], 1e-6, 1e-2, xtol=1e-14)
    N = 2*gammainc(2*g+1, 2*Z*r)
    assert abs(quad(lambda t: 4*np.pi*t*t*nK(t), 0, r, epsabs=1e-13)[0]/N - 1) < 1e-6
    print(f"r_{name} = {r:.4e} bohr = {r*bohr*1e15:.1f} fm, 2Zr = {2*Z*r:.4f}, "
          f"electrons inside = {N:.3e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
c = 137.035999 a.u.; bohr = 0.529177 Angstrom; sqrt(2/3) = 0.816497
beta=1.0: eta=1.41421 s=0.88137 R=0.53284 Phi=0.57412 S=0.43484
beta=1.9: eta=2.14709 s=1.39800 R=0.74279 Phi=0.17239 S=0.01404
beta=2.0: eta=2.23607 s=1.44364 R=0.75713 Phi=0.14014 S=-0.01579
beta=2.5: eta=2.69258 s=1.64723 R=0.81348 Phi=0.00739 S=-0.13294
beta=2.6: eta=2.78568 s=1.68374 R=0.82234 Phi=-0.01436 S=-0.15129
pot Newton 0: y=3.000000 f=1.017875 df=7.067662
pot Newton 1: y=2.855981 f=0.099054 df=5.724498
pot Newton 2: y=2.838678 f=0.001290 df=5.575826
pot Newton 3: y=2.838446 f=0.000000 df=5.573856
pot Newton 4: y=2.838446 f=0.000000 df=5.573856
pot root: y=2.838446 s=y/2=1.419223
ene Newton 0: y=3.000000 f=-0.385840 df=0.888101
ene Newton 1: y=3.434455 f=0.198391 df=1.874919
ene Newton 2: y=3.328642 f=0.015213 df=1.592465
ene Newton 3: y=3.319089 f=0.000115 df=1.568438
ene Newton 4: y=3.319015 f=0.000000 df=1.568255
ene root: y=3.319015 s=y/2=1.659508
zeros from spinor quadrature: beta_v=1.946003 beta_E=2.533245
beta_v = 1.946003, eta = 2.187905, kF = 266.6725 1/bohr
  n_v = 6.40492e+05 bohr^-3 = 4.3223e+06 Angstrom^-3
  rs = 7.19669e-03 bohr, Fermi kinetic energy = 22307.5 Ha
  Phi = 0.15729, S = 0.00000
  nonrel eps_x = -63.663 Ha, nonrel v_x = -84.884 Ha
  rel eps_x = -10.014 Ha, rel v_x = -0.000 Ha
beta_E = 2.533245, eta = 2.723477, kF = 347.1457 1/bohr
  n_E = 1.41291e+06 bohr^-3 = 9.5348e+06 Angstrom^-3
  rs = 5.52839e-03 bohr, Fermi kinetic energy = 32365.0 Ha
  Phi = 0.00000, S = -0.13920
  nonrel eps_x = -82.875 Ha, nonrel v_x = -110.500 Ha
  rel eps_x = -0.000 Ha, rel v_x = 15.381 Ha
n_E/n_v = 2.2060
at beta_E: Phi_L = 0.84903, Phi_T = -0.84903
Z = 79, Z/c = 0.57649, gamma = 0.81710, Gamma(2gamma+1) = 1.46723
prefactor (2Z)^3/(2pi Gamma) = 4.2785e+05 bohr^-3
Schroedinger n(0) = 3.1388e+05 bohr^-3, beta = 1.5342
r=1/Z=0.01266 bohr: n=4.4936e+04 bohr^-3, beta=0.8026, Phi=0.6866, S=0.5708
r_v = 1.2331e-03 bohr = 65.3 fm, 2Zr = 0.1948, electrons inside = 6.050e-03
r_E = 2.1968e-04 bohr = 11.6 fm, 2Zr = 0.0347, electrons inside = 7.214e-05
ALL CHECKS PASSED
```
